\section*{Fixed passivation charge and the optimum dose of a junction termination extension, part 2}

A reverse-biased diode has a p$^+$ anode of depth $d$ ($x\le0$, $\phi=0$), an n drift layer and a cathode ($y=W$, $\phi=V$). A p-type junction termination extension (JTE) fills $0<x<L$, $0<y<d$ below the passivated surface $y=0$. The problem is how fixed interface charge shifts its best net active acceptor dose $D$. The remaining semiconductor has donor density $N$. The charge per area is $qN_J$ over the JTE and $qN_O$ outside it; both numbers are signed, and $q>0$ is the elementary charge. With permittivity $\varepsilon$ ($\varepsilon_s$ in the semiconductor), fixed charge density $\rho$ and hole and electron densities $p,n$,
\begin{equation}
-\nabla\cdot(\varepsilon\nabla\phi)=\rho+m,\qquad m=q(p-n),
\label{poisson}
\end{equation}
and in the semiconductor
\begin{equation}
0\le\phi\le V,\quad p,n\ge0,\quad p\,\phi=0,\quad n\,(V-\phi)=0 .
\label{obstacle}
\end{equation}
The two-dimensional solution solves these by finite volumes.

$E_{\rm in}$ and $E_{\rm out}$ are the peaks, near $x=0$ and $x=L$, of the lateral surface field averaged over $1\,\mu$m. Without fixed charge the optimum dose is $D_0$. For a thin JTE with $N_O$ fixed,
\begin{equation}
\boxed{D_{\rm opt}=D_0+N_J}
\label{rigid}
\end{equation}
At finite depth, keeping the plateau potential $\phi_s$ (the surface potential far from both JTE ends) unchanged requires
\begin{equation}
\Delta D=N_J\,\frac{W}{W-d/2},
\label{dipole}
\end{equation}
For a thin, wide, depleted JTE, $E_{\rm in}=\phi_s/\lambda$ with $\lambda$ independent of dose, charge and voltage; $E_{\rm out}$ rises with $D$ and does not depend on $V$; and
\begin{equation}
\phi_s=V-\frac{q}{\varepsilon_s}\Big(SW-\frac{NW^2}{2}\Big).
\label{thinplateau}
\end{equation}
with $S=D-N_J$. If $G>0$ is the surface potential of a unit line charge at $x'$, added dose and added outside charge act directly through
\begin{equation}
\partial_x\delta\phi=-q\,\delta D\int_{-\infty}^{L}\partial_xG(x-x')\,dx'=q\,\delta D\,G(x-L)>0,
\label{sheet}
\end{equation}
\begin{equation}
\partial_x\delta\phi=q\,\delta N_O\int_L^\infty\partial_xG(x-x')\,dx'=q\,\delta N_O\,G(x-L).
\label{outside}
\end{equation}

Example: $W=10\,\mu$m, $N=3\times10^{15}\,\mathrm{cm^{-3}}$, $V=1500$ V, $L=80\,\mu$m, $d=0.5\,\mu$m, passivation $3\,\mu$m, relative permittivities 9.7 and 3.9, fixed charge $\pm10^{12}\,\mathrm{cm^{-2}}$ ($N_f$ in the printout). $q\times10^{12}\,\mathrm{cm^{-2}}/\varepsilon_s=18.65$ V/$\mu$m. At $N_J=0$, $\phi_s$ reaches zero at $D_{\rm full}=9.64\times10^{12}\,\mathrm{cm^{-2}}$. Changes at $D_0$ per $+10^{12}\,\mathrm{cm^{-2}}$, in MV/cm:

\begin{tabular}{lrr}
changed density & $E_{\rm in}$ & $E_{\rm out}$\\
acceptor dose $D$ & $-0.420$ & $+0.180$\\
charge over JTE $N_J$ & $+0.452$ & $-0.205$\\
charge outside $N_O$ & $0.000$ & $+0.148$
\end{tabular}

\subsection*{(f) The optimum at fixed voltage}

\emph{Find the dose that makes the larger of the two peaks as small as possible at given $V$. How does it shift for charge over the JTE, and for a uniform charge $N_J=N_O=u$?}

\textbf{Solution.} Let $g=E_{\rm out}-E_{\rm in}$, which rises with $D$. Suppose $g=0$ at $D_*$. At a lower dose the larger peak is $E_{\rm in}$, which exceeds its value at $D_*$. At a higher dose it is $E_{\rm out}$, which again exceeds its value at $D_*$. The optimum is therefore the balance $g=0$. Without fixed charge the example gives $D_0=6.59\times10^{12}\,\mathrm{cm^{-2}}$, or 68\% of $D_{\rm full}$, with both peaks at 1.10 MV/cm. Halving the mesh spacing changes $D_0$ by 0.7\%. The peak fields converge more slowly: at this dose a much finer mesh raises the outer peak by about 2\% and the inner one by about 6\%. On that mesh $D_0$ is $6.67\times10^{12}\,\mathrm{cm^{-2}}$, the balanced peak is 1.14 MV/cm and the tabulated rates are 1 to 5\% larger in size. The shifts per unit charge found below change by about 0.01 or less.

When $u$ changes, the balance must persist:
\begin{equation}
\frac{\partial g}{\partial D}\,dD+\frac{\partial g}{\partial u}\,du=0
\quad\Longrightarrow\quad
\boxed{\Big(\frac{dD_{\rm opt}}{du}\Big)_V=-\frac{\partial g/\partial u}{\partial g/\partial D}} .
\label{fixedV}
\end{equation}
For a thin JTE, $\partial g/\partial N_J=-\partial g/\partial D$, while $N_O$ acts on $E_{\rm out}$ alone. Since $\partial g/\partial u$ is the sum of the two responses,
\begin{equation}
\Big(\frac{dD_{\rm opt}}{du}\Big)_V=1-\frac{\partial E_{\rm out}/\partial N_O}{\partial E_{\rm out}/\partial D+|\partial E_{\rm in}/\partial D|} .
\label{thinV}
\end{equation}
The first term is the rigid shift (\ref{rigid}). The second arises because positive charge on the n surface strengthens the outer peak, and a smaller dose relieves it.

For the JTE of finite depth the full expression (\ref{fixedV}) is used with the tabulated rates. Charge over the JTE alone gives
\begin{equation}
\frac{0.452+0.205}{0.180+0.420}=1.09 .
\end{equation}
Uniform charge changes $E_{\rm out}$ by $-0.205+0.148=-0.057$, and therefore
\begin{equation}
\Big(\frac{dD_{\rm opt}}{du}\Big)_V=\frac{0.452+0.057}{0.180+0.420}=0.85 .
\end{equation}
The optimum was also found directly by balancing the peaks at the full charge of $\pm10^{12}\,\mathrm{cm^{-2}}$. For confined charge it moves to 7.68 and $5.49\times10^{12}\,\mathrm{cm^{-2}}$, a mean shift of 1.09 per unit charge. For uniform charge it moves to 7.45 and $5.76\times10^{12}\,\mathrm{cm^{-2}}$, a mean of 0.85.

The excess of the confined shift over 1 comes from the depth of the JTE. When $d$ is reduced from 0.5 to 0.25 $\mu$m, with the anode depth reduced equally, the shift for positive charge falls from 1.093 to 1.046. The plateau alone accounts for 0.026 of the excess at 0.5 $\mu$m, by (\ref{dipole}). The rest arises near the edges.

\subsection*{(g) The optimum at fixed permitted field}

\emph{Now let the peak surface field be limited to $E_{\rm lim}$, and choose the dose that permits the highest voltage. How does this optimum shift with uniform charge?}

\textbf{Solution.} Suppose first that the inner edge sets the limit. Then $\phi_s=\lambda E_{\rm lim}$, and (\ref{thinplateau}) gives
\begin{equation}
V=\lambda E_{\rm lim}+\frac{q}{\varepsilon_s}\Big[(D-N_J)W-\frac{NW^2}{2}\Big].
\label{permitted}
\end{equation}
The permitted voltage rises with dose. The rise ends when $E_{\rm out}$ also reaches $E_{\rm lim}$. Beyond that dose the outer peak is too high at this voltage. Lowering $V$ does not help until the JTE ceases to be fully depleted. It is assumed here that $E_{\rm out}$ does not fall with rising $V$ or rising dose when holes remain in the JTE, a case not covered by the derivation in (e). Then no higher voltage is permitted either. The optimum is thus the dose at which $E_{\rm out}(D,u)=E_{\rm lim}$, and
\begin{equation}
\boxed{\Big(\frac{dD_{\rm opt}}{du}\Big)_{E_{\rm lim}}=-\frac{\partial E_{\rm out}/\partial u}{\partial E_{\rm out}/\partial D}} .
\label{fixedE}
\end{equation}

This shift is positive. A uniform sheet over the JTE and the outer surface together produces no lateral field of its own at the outer edge: (\ref{outside}) cancels the direct effect of $N_J$, which is the negative of (\ref{sheet}). What remains is the response of the electrons. For $u>0$ they gather outside, to the right of the edge, and their negative charge weakens the lateral field. More acceptors are then allowed. The table gives
\begin{equation}
\Big(\frac{dD_{\rm opt}}{du}\Big)_{E_{\rm lim}}=\frac{0.057}{0.180}=0.32 .
\end{equation}
The numerator is a small difference between two larger responses, so a modest error in either changes it strongly. If the thin-JTE relation $\partial E_{\rm out}/\partial N_J=-\partial E_{\rm out}/\partial D$ were imposed on the same table, the result would be $1-0.148/0.180=0.18$. This shows the sensitivity only. It is not the shift of a thin JTE, which has its own rates.

With $E_{\rm lim}$ set to the balanced peak of (f), 1.104 MV/cm, the direct solution gives optima of 6.99 and $6.36\times10^{12}\,\mathrm{cm^{-2}}$ for uniform charges of $+10^{12}$ and $-10^{12}\,\mathrm{cm^{-2}}$. The mean shift is 0.32 per unit charge, but the separate shifts are 0.41 and 0.23. A much finer mesh, with its own balanced peak as the limit, gives about 0.31, 0.40 and 0.22.

Parts (f) and (g) answer different questions. At fixed voltage, positive uniform charge raises the field at the new optimum. At fixed field, it lowers the best voltage. For confined charge on a thin JTE the distinction disappears, because the whole device is restored by $\Delta D=N_J$.

\subsection*{(h) What does an uncorrected dose cost?}

\emph{Keep $D=D_0$ and $E_{\rm lim}=1.104$ MV/cm. Estimate the voltage lost to positive uniform charge, and explain what negative charge does.}

\textbf{Solution.} Positive charge raises $E_{\rm in}$ and slightly lowers $E_{\rm out}$, so the inner edge limits the device. At fixed $D$ and $E_{\rm lim}$, (\ref{permitted}) gives
\begin{equation}
\boxed{\Delta V=-\frac{q\,u\,W}{\varepsilon_s}} ,
\end{equation}
or $18.65\times10=187$ V lost in the example. The two-dimensional solution loses 205 V and permits 1295 V. The formula is 9\% below this loss. By (e) it is exact for a thin, wide, depleted JTE. This JTE is wide and depleted, so the difference comes from its finite depth. Raising the dose to the optimum of (g) recovers part of the loss and permits 1373 V.

Negative charge makes the outer edge the limit. At 1500 V the outer peak is 1.144 MV/cm, 4\% above $E_{\rm lim}$, while the inner peak is 0.652 MV/cm. By (e), the outer peak does not respond to voltage while the JTE is depleted. The voltage must fall until enough holes have returned to the JTE to weaken the outer peak, and the permitted value is about 870 V on the mesh used here. The outer peak changes slowly with voltage in this range, so an error of 1\% in the field moves this value by roughly 40 V. On a much finer mesh it is about 820 V if dose and limit are kept, and about 890 V if both are taken from the balance on that mesh. With the dose reduced to the optimum of (g) it is 1661 V. So large a change follows from treating $E_{\rm lim}$ as a sharp limit. If an excess of about 4\% over the balanced peak were tolerated, the surface-field criterion would still permit 1500 V in the uncorrected device. Within this criterion, a dose somewhat below the optimum costs voltage gradually, and one above it costs voltage abruptly.

Negative charge outside the JTE also depletes the n surface to a depth of about $|u|/N=3.3\,\mu$m. In the model this layer extends to the side boundary. In a device it could reach the die edge and carry leakage current unless a channel stop interrupts it.

\subsection*{(i) The opposite polarity and a real device}

\emph{State the rule for an n-type JTE on a p-type drift layer, and judge the example against a silicon carbide diode.}

\textbf{Solution.} Reverse the sign of every potential and every charge, and exchange electrons with holes. Equations (\ref{poisson}) and (\ref{obstacle}) keep their form. A positive fixed charge in the new device corresponds to a negative one in the old. For a thin n-type JTE with charge confined to it, the optimum donor dose is $D_0-N_J$, so positive charge lowers it.

The example lies in the regime of a 4H-SiC diode of the 1.2 kV class, with rough parameters. The donor density is on the low side for that class, which keeps the drift layer punched through by a wide margin. Active JTE doses near $10^{13}\,\mathrm{cm^{-2}}$ and interface charges up to about $10^{12}\,\mathrm{cm^{-2}}$ are of the right order for this material. The limit of 1.10 MV/cm is an averaged lateral surface field, well below the bulk breakdown field of roughly 2.5 MV/cm. It does not control the lower corner of the anode, where the field of an ideal sharp edge diverges. With one rough ionization coefficient for electrons and holes alike, the largest ionization integral on a vertical line is about 0.4 at $D_0$ and 1500 V on the mesh used here. It rises to about 2.5 once the corner is finely resolved. A value of 1 is the condition for avalanche when the two carriers ionize at equal rates, and it is reached near 1300 V. The rates differ in 4H-SiC, so this figure is an estimate, but it indicates that the sharp-cornered structure would break down below 1500 V. A real junction is rounded, and its breakdown voltage depends on that rounding. The voltages in (g) and (h) are therefore those permitted by the surface-field limit alone and are not breakdown voltages. A vertical relative permittivity of 10.0 in place of 9.7 raises $D_0$ by 2.5\%.

Real devices break the assumption that all implanted acceptors are active. The dose $D$ is the active one. If 80\% of the implanted atoms were active, the shift of the implanted dose would be $1/0.8=1.25$ times the values given here. The implant must also cancel the donors in the JTE, $Nd=0.15\times10^{12}\,\mathrm{cm^{-2}}$, so the implanted dose would be $(D+Nd)/0.8$, about $1.28\,D_0$ at the optimum. Interface charge may also vary with processing, trapping and stress. A single dose cannot then be optimal for all states of the surface, and the shifts in (f) and (g) give the resulting error in dose under their respective conditions.

\section*{Values computed for the example and the checks}
\begin{verbatim}
drift layer: 10 um, donors 3.0e+15 cm^-3, bias 1500 V
JTE width 80 um, depth 0.5 um; oxide 3 um
relative permittivities: 9.7, 3.9; |N_f| 1.0e+12 cm^-2
dose at full-depletion onset: 9.6355e+12 cm^-2
plateau test dose: 7.7084e+12 cm^-2
N_f +0.0e+00 cm^-2: plateau 2D 351.7 V, formula 350.5 V
N_f +1.0e+12 cm^-2: plateau 2D 537.4 V, formula 537.1 V
N_f -1.0e+12 cm^-2: plateau 2D 166.0 V, formula 164.0 V
lateral decay length: 2D 7.13 um, formula 7.17 um
optimum dose, no fixed charge: 6.5855e+12 cm^-2
same on halved mesh: 6.6302e+12 cm^-2
balanced peak lateral field: 1.1041 MV/cm
outer peak at 0.95 of the bias: 1.1043 MV/cm
field change per +1e12 cm^-2 (inner, outer), MV/cm:
  acceptor dose: -0.4203, +0.1803
  charge over JTE: +0.4522, -0.2048
  charge outside: +0.0000, +0.1480
  uniform charge: +0.4522, -0.0568
optimum dose at fixed voltage (N_f plus, minus), cm^-2:
  charge over JTE only: 7.6787e+12, 5.4909e+12
  uniform charge: 7.4523e+12, 5.7590e+12
shift/N_f, JTE only: 1.094
  plus charge, depth 0.5 um: 1.093
  plus charge, depth 0.25 um: 1.046
shift/N_f, uniform, fixed voltage: 0.847, linear 0.847
optimum dose at fixed field, uniform (plus, minus), cm^-2:
  6.9914e+12, 6.3565e+12
shift/N_f, uniform, fixed field: 0.317, linear 0.315
at uncorrected dose, uniform charge (inner, outer), MV/cm:
  plus: 1.5561, 1.0267
  minus: 0.6518, 1.1442
voltage at the same field limit (uncorrected, corrected dose):
  plus: 1295 V, 1373 V
  minus: 871 V, 1661 V
loss for plus: 2D 204.6 V, formula 186.5 V
largest cell field, semiconductor: 2.85 MV/cm
largest cell field, oxide: 1.02 MV/cm
rough ionization inputs: 3.25e+06 cm^-1, 17.1 MV/cm
ionization integral, below anode: 0.090
ionization integral, worst vertical line: 0.411
rough gap 3.26 eV; masses 0.3 (tunnel), 0.4 (sheet) m_e
tunnelling exponent at largest field: 77.2
gap voltage / bias (built-in bound): 0.0022
Debye length at 300 K, 450 K: 0.068, 0.083 um
accumulation-sheet Fermi energy: 6.0 meV
dose change, vertical permittivity 10.0: +2.53 %
\end{verbatim}
